# Pulse area and pulse energy in a resonant absorber: a numerical check

```python
# RESULT UNDER TEST
# A weak resonant pulse crossing a Lorentzian absorber of peak energy optical
# depth D has area factor exp(-D/2), but a short pulse does not have energy
# factor exp(-D): it reshapes into lobes of alternating sign.
# Symbols: T2 coherence time (ps); s Gaussian field width, exp(-t^2/(2 s^2));
# v scaled polarization; zeta depth / total depth; b = D/(2 T2);
# delta angular detuning (rad/ps). Area = integral of the field envelope,
# energy = integral of its square. Time is retarded time.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, trapezoid
from scipy.optimize import brentq
from scipy.special import ive, j1, jn_zeros, wofz

HBAR = const.hbar / const.e * 1e15          # meV ps
# Rough typical inputs for a cooled III-V quantum-well stack
wavelength_nm = 800.0
full_width_mev = 0.4
radiative_mev = 0.025                      # amplitude rate per well
wells = 40
period_nm = 25.0
index = 3.6
pulse_fwhm = 0.5                           # ps, intensity
inhom_fwhm_mev = 0.5
light_hole_mev = 10.0
light_hole_strength = 1.0 / 3.0
room_width_mev = 6.0
fluence_nj = 1.0                           # nJ/cm2
exciton_radius_nm = 10.0
binding_mev = 10.0

gamma_mev = full_width_mev / 2
T2 = HBAR / gamma_mev
D = 2 * wells * radiative_mev / gamma_mev
b = D / (2 * T2)
s = pulse_fwhm / (2 * np.sqrt(np.log(2)))


def lorentz_filter(delta, depth):
    return np.exp(-0.5 * depth / (1 - 1j * delta * T2))


def spectral_average(function, width):
    """Average over the Gaussian power spectrum, on a grid fine at the line."""
    limit = np.arcsinh(10 * T2 / width)
    u = np.linspace(-limit, limit, 40001)
    delta = np.sinh(u) / T2
    weight = width / np.sqrt(np.pi) * np.exp(-(delta * width) ** 2)
    return trapezoid(weight * function(delta) * np.cosh(u) / T2, u)


def energy_factor(depth, width):
    return spectral_average(
        lambda d: np.abs(lorentz_filter(d, depth)) ** 2, width)


def kernel(time, depth):
    """Smooth part of the impulse response, without its minus sign."""
    rate = depth / (2 * T2)
    root = np.sqrt(np.maximum(rate * time, 1e-16))
    return rate * np.exp(-time / T2) * j1(2 * root) / root


def propagate(area_in, nonlinear=False, slices=200, dt=0.02):
    """Integrate the Maxwell-Bloch equations in time at all depths."""
    times = np.arange(-2.0, 50.0 + dt / 2, dt)
    h = 1.0 / slices
    v = np.zeros(slices + 1)
    w = np.ones(slices + 1)

    def incoming(t):
        return area_in / (s * np.sqrt(2 * np.pi)) * np.exp(-t*t / (2*s*s))

    def field(t, pol):
        integral = h * (np.cumsum(pol) - 0.5 * (pol + pol[0]))
        return incoming(t) - b * integral

    def slope(t, pol, inv):
        f = field(t, pol)
        return -pol / T2 + f * inv, (-f * pol if nonlinear else 0.0 * pol)

    output = np.empty(len(times))
    square = np.empty(len(times))
    for i, t in enumerate(times):
        output[i] = field(t, v)[-1]
        square[i] = h * (np.sum(v*v) - 0.5 * (v[0]**2 + v[-1]**2))
        a1, c1 = slope(t, v, w)
        a2, c2 = slope(t + dt/2, v + dt/2*a1, w + dt/2*c1)
        a3, c3 = slope(t + dt/2, v + dt/2*a2, w + dt/2*c2)
        a4, c4 = slope(t + dt, v + dt*a3, w + dt*c3)
        v = v + dt/6 * (a1 + 2*a2 + 2*a3 + a4)
        w = w + dt/6 * (c1 + 2*c2 + 2*c3 + c4)
    return times, incoming(times), output, trapezoid(square, times)


def convolved_output(times, pulse, depth):
    dt = times[1] - times[0]
    response = kernel(times - times[0], depth)
    response[0] *= 0.5
    return pulse - dt * np.convolve(pulse, response)[:len(times)]


# Impulse response against the spectral filter, by direct Fourier integration
u = np.linspace(0, 90, 200001)
for detuning in (0.0, 0.2, 1.0, 4.0):
    transform = 1 - simpson(kernel(u, D) * np.exp(1j*detuning*u), x=u)
    assert abs(transform - lorentz_filter(detuning, D)) < 1e-6

# Time-domain solution against area law, spectral energy and Bessel response
times, pulse, out, polarization_square = propagate(1.0)
energy_in = trapezoid(pulse**2, times)
energy_out = trapezoid(out**2, times)
area_out = trapezoid(out, times)
transmission = energy_factor(D, s)
assert abs(area_out / np.exp(-D/2) - 1) < 2e-3
assert abs(energy_out / energy_in / transmission - 1) < 2e-3
assert np.max(np.abs(out - convolved_output(times, pulse, D))) \
    < 2e-3 * pulse.max()
dissipated = D / T2**2 * polarization_square
assert abs(dissipated / (energy_in - energy_out) - 1) < 2e-3
_, _, coarse, _ = propagate(1.0, slices=100, dt=0.04)
coarse_t = np.arange(-2.0, 50.02, 0.04)
mesh_energy_shift = abs(trapezoid(coarse**2, coarse_t) - energy_out) / energy_in
mesh_area_shift = abs(trapezoid(coarse, coarse_t) - area_out)
assert mesh_energy_shift < 2e-3 and mesh_area_shift < 1e-4

# Lobes and their cancellation
change = np.where((out[:-1] * out[1:] < 0) & (times[:-1] > 0))[0]
crossings = times[change] - out[change] * (times[1] - times[0]) \
    / (out[change + 1] - out[change])
bessel_times = jn_zeros(1, 2)**2 / (4*b)
assert np.all(np.abs(crossings[1:3] - bessel_times) < 0.15)
positive_area = trapezoid(np.maximum(out, 0), times)
negative_area = trapezoid(np.minimum(out, 0), times)
late_energy = trapezoid(np.where(times > crossings[0], out**2, 0), times) \
    / energy_out

# A one-signed output could not carry this energy
peak_ratio = np.max(np.abs(out)) / pulse.max()
one_sign_bound = np.sqrt(2) * np.exp(-D/2)
assert peak_ratio <= 1
assert abs(pulse.max() * 1.0 / energy_in - np.sqrt(2)) < 1e-6
assert energy_out / energy_in > one_sign_bound
forced_depth = brentq(
    lambda x: energy_factor(x, s) - np.sqrt(2)*np.exp(-x/2), 0.01, 5)
assert convolved_output(times, pulse, 1.02*forced_depth).min() \
    < -1e-3 * pulse.max()


# Short-pulse and long-pulse limits
def missing_width(depth):
    return np.pi * depth * (ive(0, depth/2) + ive(1, depth/2))


for depth in (0.3, 3.0, D, 100.0):
    direct = 2 * quad(lambda x: -np.expm1(-depth/(1+x*x)), 0, np.inf,
                      limit=300)[0]
    assert abs(direct / missing_width(depth) - 1) < 1e-6
assert abs(missing_width(1000) / (2*np.sqrt(np.pi*1000)) - 1) < 1e-3
tiny = 1e-3 * T2
tiny_loss = 1 - energy_factor(D, tiny)
assert abs(tiny_loss / (tiny/(np.sqrt(np.pi)*T2)*missing_width(D)) - 1) < 0.01
short_law_loss = s / (np.sqrt(np.pi)*T2) * missing_width(D)
root_law_loss = 2 * s * np.sqrt(D) / T2
long_fwhm = 100.0
long_s = long_fwhm / (2*np.sqrt(np.log(2)))
long_energy = energy_factor(D, long_s)
long_formula = np.exp(-D) / np.sqrt(1 - D*T2**2/long_s**2)
assert abs(long_energy / long_formula - 1) < 0.01


# Neglected effect: reflections in the stack of discrete wells
def stack(delta):
    omega0 = 2*np.pi*const.c / (wavelength_nm*1e-9) * 1e-12
    phase = 2*np.pi*index*period_nm/wavelength_nm * (1 + delta/omega0)
    r1 = -radiative_mev / (gamma_mev + radiative_mev - 1j*HBAR*delta)
    t1 = 1 + r1
    r, t = r1, t1
    for _ in range(wells - 1):
        loop = 1 - r1*r*np.exp(2j*phase)
        r, t = (r1 + t1*t1*r*np.exp(2j*phase)/loop,
                t1*t*np.exp(1j*phase)/loop)
    return r, t


stack_area = abs(stack(0.0)[1])
stack_energy = spectral_average(lambda d: np.abs(stack(d)[1])**2, s)
stack_reflection = spectral_average(lambda d: np.abs(stack(d)[0])**2, s)
assert stack_energy > 1000 * stack_area**2
assert stack_energy + stack_reflection < 1


# Neglected effect: Gaussian spread of exciton energies
def inhomogeneous_filter(delta):
    sigma = inhom_fwhm_mev / (2*np.sqrt(2*np.log(2)))
    z = (HBAR*delta + 1j*gamma_mev) / (np.sqrt(2)*sigma)
    return np.exp(-0.5*D*gamma_mev*np.sqrt(np.pi)/(np.sqrt(2)*sigma)*wofz(z))


inhom_area = abs(inhomogeneous_filter(0.0))
inhom_energy = spectral_average(
    lambda d: np.abs(inhomogeneous_filter(d))**2, s)
assert inhom_energy > 50 * inhom_area**2


# Neglected effect: light-hole exciton
def two_line_filter(delta):
    shifted = delta - light_hole_mev/HBAR
    return lorentz_filter(delta, D) * lorentz_filter(
        shifted, D*light_hole_strength)


lh_area = abs(two_line_filter(0.0))
lh_energy = spectral_average(lambda d: np.abs(two_line_filter(d))**2, s)
assert abs(lh_energy - transmission) < 0.03

# Neglected effect: room-temperature width at fixed oscillator strength
room_D = D * full_width_mev / room_width_mev
room_T2 = 2 * HBAR / room_width_mev
room_energy = spectral_average(
    lambda d: np.exp(-room_D/(1 + (d*room_T2)**2)), s)
room_area = np.exp(-room_D/2)
assert room_energy / room_area**2 < 1.5

# Neglected effect: saturation and strength of the optical field
photon_j = const.h*const.c / (wavelength_nm*1e-9)
first_loss = 1 - energy_factor(D/wells, s)
density = fluence_nj*1e-9/photon_j * first_loss       # per cm2
filled = density * np.pi * (exciton_radius_nm*1e-7)**2
area_in = 2*np.sqrt(filled)
_, nl_in, nl_out, _ = propagate(area_in, nonlinear=True)
nl_energy = trapezoid(nl_out**2, times) / trapezoid(nl_in**2, times)
nl_area = trapezoid(nl_out, times) / area_in
assert abs(nl_energy - transmission) < 0.01 and abs(nl_area) < 0.01
intensity = fluence_nj*1e-5 / (s*1e-12*np.sqrt(np.pi))   # W/m2
peak_field = np.sqrt(2*intensity/(index*const.epsilon_0*const.c))*1e-8
ionizing_field = binding_mev*1e-3/(exciton_radius_nm*1e-9)*1e-8

print(f"Wavelength {wavelength_nm:.0f} nm; wells {wells}")
print(f"Well period {period_nm:.0f} nm; background index {index:.1f}")
print(f"Non-radiative homogeneous full width {full_width_mev:.2f} meV")
print(f"Radiative amplitude rate {radiative_mev:.3f} meV per well")
print(f"T2 {T2:.3f} ps; optical depth D {D:.2f}; b {b:.3f} 1/ps")
print(f"Pulse intensity FWHM {pulse_fwhm:.2f} ps; s {s:.4f} ps")
print("Wells, D, area factor, exp(-D), true energy factor:")
for n in (4, 12, 20, 40):
    depth = D*n/wells
    print(f"  {n:2d} {depth:5.2f} {np.exp(-depth/2):.5f} "
          f"{np.exp(-depth):.3e} {energy_factor(depth, s):.4f}")
print(f"Time-domain area factor {area_out:.6f}")
print(f"Time-domain energy factor {energy_out/energy_in:.5f}")
print(f"Energy lost to dephasing / input {dissipated/energy_in:.5f}")
print(f"Mesh shift: energy {mesh_energy_shift:.1e}, area {mesh_area_shift:.1e}")
print("First sign changes (ps): " + ", ".join(f"{x:.3f}" for x in crossings[:3]))
print("Bessel-zero times (ps): " + ", ".join(f"{x:.3f}" for x in bessel_times))
print(f"Positive lobe area / input area {positive_area:.5f}")
print(f"Negative lobe area / input area {negative_area:.5f}")
print(f"Output energy after first sign change {100*late_energy:.2f} %")
print(f"Output peak field / input peak {peak_ratio:.4f}")
print(f"One-sign energy bound {one_sign_bound:.5f}")
print(f"Bound forces sign change above D = {forced_depth:.3f}")
print(f"Energy loss: full {1-transmission:.4f}")
print(f"Energy loss: short-pulse law {short_law_loss:.4f}")
print(f"Energy loss: square-root law {root_law_loss:.4f}")
print(f"Long pulse FWHM {long_fwhm:.0f} ps; s {long_s:.2f} ps")
print(f"Long-pulse energy {long_energy:.4e}; formula {long_formula:.4e}")
print("Neglected effects: area factor, energy factor")
print(f"  Discrete wells {stack_area:.5f}, {stack_energy:.4f}")
print(f"  Reflected energy fraction {stack_reflection:.5f}")
print(f"  Inhomogeneous FWHM {inhom_fwhm_mev:.2f} meV:")
print(f"    {inhom_area:.5f}, {inhom_energy:.4f}")
print(f"  Light hole at +{light_hole_mev:.0f} meV, "
      f"strength {light_hole_strength:.3f}:")
print(f"    {lh_area:.5f}, {lh_energy:.4f}")
print(f"  Room width {room_width_mev:.1f} meV: D {room_D:.3f}, T2 {room_T2:.3f} ps")
print(f"    {room_area:.4f}, {room_energy:.4f}; exp(-D) {room_area**2:.4f}")
print(f"  Saturation at fluence {fluence_nj:.1f} nJ/cm2:")
print(f"    {nl_area:.5f}, {nl_energy:.5f}")
print(f"    First-well density {density:.3e} 1/cm2")
print(f"    Exciton radius {exciton_radius_nm:.0f} nm; filled {filled:.2e}")
print(f"    Estimated input area {area_in:.4f} rad")
print(f"  Peak optical field {peak_field:.2e} MV/cm")
print(f"  Binding {binding_mev:.0f} meV; static ionizing field {ionizing_field:.2e} MV/cm")
print("every check passed")
```

Printed output:

```
Wavelength 800 nm; wells 40
Well period 25 nm; background index 3.6
Non-radiative homogeneous full width 0.40 meV
Radiative amplitude rate 0.025 meV per well
T2 3.291 ps; optical depth D 10.00; b 1.519 1/ps
Pulse intensity FWHM 0.50 ps; s 0.3003 ps
Wells, D, area factor, exp(-D), true energy factor:
   4  1.00 0.60653 3.679e-01 0.8855
  12  3.00 0.22313 4.979e-02 0.7595
  20  5.00 0.08208 6.738e-03 0.6863
  40 10.00 0.00674 4.540e-05 0.5750
Time-domain area factor 0.006736
Time-domain energy factor 0.57498
Energy lost to dephasing / input 0.42504
Mesh shift: energy 5.2e-06, area 5.3e-06
First sign changes (ps): 0.283, 2.481, 8.138
Bessel-zero times (ps): 2.416, 8.099
Positive lobe area / input area 0.63244
Negative lobe area / input area -0.62570
Output energy after first sign change 49.39 %
Output peak field / input peak 0.6040
One-sign energy bound 0.00953
Bound forces sign change above D = 0.920
Energy loss: full 0.4250
Energy loss: short-pulse law 0.5620
Energy loss: square-root law 0.5771
Long pulse FWHM 100 ps; s 60.06 ps
Long-pulse energy 4.6094e-05; formula 4.6097e-05
Neglected effects: area factor, energy factor
  Discrete wells 0.00724, 0.5744
  Reflected energy fraction 0.00155
  Inhomogeneous FWHM 0.50 meV:
    0.04139, 0.5412
  Light hole at +10 meV, strength 0.333:
    0.00673, 0.5741
  Room width 6.0 meV: D 0.667, T2 0.219 ps
    0.7165, 0.5765; exp(-D) 0.5134
  Saturation at fluence 1.0 nJ/cm2:
    0.00672, 0.57498
    First-well density 1.378e+08 1/cm2
    Exciton radius 10 nm; filled 4.33e-04
    Estimated input area 0.0416 rad
  Peak optical field 6.27e-04 MV/cm
  Binding 10 meV; static ionizing field 1.00e-02 MV/cm
every check passed
```
